# The C-ψs method for interface traps in wide-gap MOS capacitors

## Definitions and conventions

The device is a uniform MOS capacitor on an n-type semiconductor. All charges and capacitances are per unit area.

- $V$ is the gate voltage and $\psi$ the surface potential relative to the bulk. Depletion has $\psi<0$.
- $V_T=kT/e$ is the thermal voltage, with $e>0$, and $u=\psi/V_T$.
- $C_{ox}$ is the oxide capacitance, $\varepsilon$ the semiconductor permittivity and $N$ the donor density.
- $C_{QS}=dQ_G/dV$ is the quasi-static capacitance, where $Q_G$ is the gate charge. $C_{HF}$ is the high-frequency capacitance recorded along the same sweep.
- $E$ is a trap's depth below the conduction-band edge, and $D(E)$ is the trap density per area and energy.
- $\eta=\Phi-e\psi$ is the depth of the Fermi level at the surface, with $\Phi=kT\ln(N_C/N)$ its bulk value and $N_C$ the conduction-band density of states.

The sweep runs from accumulation into deep depletion. Holes are absent, donors are fully ionised, and electrons obey Boltzmann statistics. The sizes of these approximations are given below for the example.

The example has $T=300$ K, $V_T=25.85$ mV, a 50 nm oxide with $C_{ox}=69.06$ nF/cm², and $N=10^{16}$ cm⁻³. Its two capacitance curves come from a simulation with a known trap density, so the extracted density can be compared with the truth.

## A three-point example by hand

Two points in depletion will fix the potential scale. A third point, closer to flat band, will give a trap density.

### From gate voltage to potential

The gate voltage is shared between semiconductor and oxide:

$$V=V_0+\psi+\frac{Q_G}{C_{ox}},$$

where $V_0$ is the constant work-function term. Differentiating with respect to $V$ and using $dQ_G/dV=C_{QS}$ gives

$$\frac{d\psi}{dV}=1-\frac{C_{QS}}{C_{ox}}.\tag{1}$$

No equilibrium between traps and electrons was assumed. It is enough that $C_{QS}$ contains the whole charge increment of the sweep. Integrating (1) gives a raw potential $\tilde\psi$, which differs from $\psi$ by one unknown constant.

### The semiconductor capacitance

Let $z$ point from the interface into the semiconductor. The charge density is $eN(1-e^u)$, so Poisson's equation reads

$$\frac{d^2u}{dz^2}=\frac{e^u-1}{L^2},\qquad L^2=\frac{\varepsilon V_T}{eN}.$$

Multiply by $2\,du/dz$ and integrate from the bulk, where $u$ and its slope vanish:

$$L^2\left(\frac{du}{dz}\right)^2=2F(u),\qquad F=e^u-u-1.$$

By Gauss's law the semiconductor charge is $Q_s=\varepsilon V_T\,du/dz$ at the surface. Since $u$ decays into the bulk, its slope there has the sign opposite to $u$:

$$Q_s=-\operatorname{sgn}(u)\,\frac{\varepsilon V_T}{L}\sqrt{2F}.$$

Because $dF/du=e^u-1$, the capacitance $C_s=-dQ_s/d\psi$ is

$$C_s=\frac{\varepsilon}{L}\,\frac{|e^u-1|}{\sqrt{2(e^u-u-1)}}.\tag{2}$$

Near flat band the numerator is $|u|(1+u/2)$ and the root is $|u|\sqrt{1+u/3}$ to the order needed. Their ratio is $1+u/3$, so $C_s$ tends to $C_{fb}=\varepsilon/L$, here 230.7 nF/cm².

### Two points fix the constant

Deep in depletion $e^u$ is negligible, and (2) gives

$$\left(\frac{C_{fb}}{C_s}\right)^2=2(-u-1).$$

Inserting $C_{fb}^2=\varepsilon^2/L^2=\varepsilon eN/V_T$ turns this into

$$\frac1{C_s^2}=\frac{2(-\psi-V_T)}{e\varepsilon N}.\tag{3}$$

The line meets zero at $\psi=-V_T$, not at $\psi=0$. The offset comes from electrons in the gradual edge of the depletion layer. A direct numerical integration of Poisson's equation, extrapolated from $u=-20$ and $u=-40$, puts the zero at $u=-1.00001$.

Suppose the raw potentials of two points, in units of $V_T$, are $v=0$ and $v=-20$, and that $(C_{fb}/C_s)^2$ is 38 and 78. The slope is $(78-38)/(-20)=-2$, so the line is $38-2v$, with its zero at $v=19$. That zero must be $u=-1$. Hence $u=v-20$, and the points lie at $u=-20$ and $u=-40$. Placing the zero at $u=0$ would shift every potential up by $V_T$.

### One point gives a trap density

With fixed charge constant, neutrality gives $dQ_G=-dQ_s-dQ_{it}$, where $Q_{it}$ is the trap charge. Define $C_{it}=-dQ_{it}/d\psi$ and $C_{tot}=C_s+C_{it}$. Then $dQ_G=C_{tot}\,d\psi$, and the gate balance gives

$$\frac1{C_{QS}}=\frac{dV}{dQ_G}=\frac1{C_{tot}}+\frac1{C_{ox}},\qquad
C_{tot}=\frac{C_{ox}C_{QS}}{C_{ox}-C_{QS}}.\tag{4}$$

At a gate voltage of 0.407 V the example has $C_{QS}=52.05$ nF/cm², and the full sweep gives $\psi=-0.1077$ V. Therefore

$$C_{tot}=\frac{69.06\times52.05}{69.06-52.05}=211.3\ \text{nF/cm}^2.$$

For the theoretical part, $u=-0.1077/0.02585=-4.166$ and $e^u=0.0155$, so

$$C_s=230.7\times\frac{0.9845}{\sqrt{2\times3.182}}=90.0\ \text{nF/cm}^2.$$

The traps supply the remaining 121.3 nF/cm². If $D$ is counted per joule, $C_{it}=e^2D$. Counted per electronvolt, one factor $e$ is absorbed, and the density is $C_{it}$ divided by the elementary charge in coulombs:

$$D=\frac{121.3\times10^{-9}}{1.602\times10^{-19}}
=7.57\times10^{11}\ \text{cm}^{-2}\text{eV}^{-1}.$$

The depth is $\eta=0.192+0.108=0.300$ eV.

## The method in general

The inputs are $C_{QS}$, $C_{HF}$, $C_{ox}$, $\varepsilon$, $N_C$ and $T$.

1. For each voltage step add $\Delta\tilde\psi=(1-C_{QS}/C_{ox})\,\Delta V$, keeping the sign of $\Delta V$. A capacitance obtained from a charge step belongs to the middle of that step.
2. Remove the oxide from the high-frequency curve: $C_H=C_{ox}C_{HF}/(C_{ox}-C_{HF})$.
3. In deep depletion fit $C_H^{-2}=s\tilde\psi+b$. By (3), $N=-2/(e\varepsilon s)$. The zero is at $\tilde\psi_0=-b/s$, so
$$\psi=\tilde\psi-\tilde\psi_0-V_T.$$
4. Calculate $C_{tot}$ from (4) and $C_s$ from (2) at the same $\psi$.
5. Report $D=(C_{tot}-C_s)/e^2$ at depth $\eta=kT\ln(N_C/N)-e\psi$.

The high-frequency curve suits step 3 because a small alternating potential modulates electron capture, not emission, in this trap model. The capture rate is $\nu e^{-\eta/kT}$, where the attempt rate $\nu$ is the product of capture cross-section, thermal speed and $N_C$. Here $\nu=3.4\times10^{11}$ s⁻¹. The fit covers $\psi=-1.48$ to $-3.05$ V, where $\eta$ exceeds 1.6 eV and capture is negligible. Thus $C_H$ equals $C_s$ there to high accuracy.

The permittivity has little influence on $D$. Equation (2) contains $\varepsilon$ and $N$ through $C_{fb}=\sqrt{\varepsilon eN/V_T}$, and the slope fixes their product. With $\varepsilon$ raised by 3%, the fitted doping falls to $9.71\times10^{15}$ cm⁻³ while $\psi$ and $C_s$ are unchanged. The depth scale moves by $kT\ln1.03$, less than 1 meV.

## What density is measured

In equilibrium a trap of depth $E$ is filled with probability $f=1/[1+e^{(\eta-E)/kT}]$. For acceptor-like traps $Q_{it}=-e\int D f\,dE$; donor-like traps add a constant charge. Since $d\eta/d\psi=-e$,

$$C_{it}=e^2\int D(E)\,\frac{f(1-f)}{kT}\,dE.$$

The method therefore returns an average of $D$ over a few $kT$ around $\eta$. For $D\propto e^{-E/E_0}$, set $a=kT/E_0<1$ and use $f$ as the integration variable. Then $E=\eta+kT\ln[f/(1-f)]$ and $df=f(1-f)\,dE/kT$. Relative to the local density, the average is

$$\int_0^1 f^{-a}(1-f)^a\,df=\Gamma(1-a)\Gamma(1+a)=\frac{\pi a}{\sin\pi a}.$$

This extends the profile to all energies, including those above the band edge, where the formula has no meaning. For the exponential profile used below, that part supplies about 6% of the average at $\eta=4kT$ but less than 1% at $7kT$ and deeper.

The input profile is $10^{13}e^{-E/0.1\,\text{eV}}+2\times10^{11}$ cm⁻² eV⁻¹. The exponential part is raised by the factor 1.119; the constant part is unchanged. In the table, densities are in $10^{11}$ cm⁻² eV⁻¹.

| Depth (eV) | Input | Thermal mean | C-ψs | High-low |
|---|---|---|---|---|
| 0.25 | 10.21 | 11.19 | 11.18 | 0.15 |
| 0.30 | 6.98 | 7.57 | 7.57 | 2.23 |
| 0.40 | 3.83 | 4.05 | 4.05 | 3.90 |
| 0.50 | 2.67 | 2.75 | 2.75 | 2.75 |
| 0.60 | 2.25 | 2.28 | 2.24 | 2.24 |

From 0.25 to 0.50 eV the extraction agrees with the thermal mean within the 2% required by the test. The difference from the local input, about 10% at 0.25 eV, is thermal resolution.

The last column uses $(C_{tot}-C_H)/e^2$, which treats the high-frequency curve as trap-free at every depth. At 0.25 eV, emission and capture each proceed at about $2\times10^7$ s⁻¹, faster than the angular frequency $6.3\times10^6$ s⁻¹ of the 1 MHz signal. The traps contribute to both curves and cancel in the difference. The C-ψs method retains them because it subtracts a calculated $C_s$.

## How deep the sweep can see

A trap emits at the rate $\nu e^{-E/kT}$. The Fermi level crosses an energy $kT$ in the time $kT/(e|\dot\psi|)$. Equating this time to the emission time gives the approximate depth limit

$$E^*=kT\ln\frac{\nu kT}{e|\dot\psi|}.\tag{5}$$

The gate is swept at 0.1 V/s, but the potential moves at only 0.0514 V/s near the limit. Equation (5) gives $E^*=0.669$ eV. The extracted density falls to half the input at 0.717 eV. With a sweep ten times slower this depth becomes 0.776 eV. Finer voltage steps would raise both depths by about 1 meV. The shift of 0.058 eV agrees with $kT\ln10=0.060$ eV within the required 6 meV.

Beyond the limit the trap signal decays slowly. Let $s=\eta/kT$, $x=E/kT$ and $x^*=E^*/kT$. At constant sweep speed the filling obeys

$$\frac{df}{ds}=-e^{x^*-x}f+e^{x^*-s}(1-f).$$

For a deep trap, $h=1-f$ is small while capture is active. Setting $f\approx1$ in the emission term and using the integrating factor $\exp(-e^{x^*-s})$ gives

$$\frac{d}{ds}\left[h\,e^{-e^{x^*-s}}\right]=e^{x^*-x}\,e^{-e^{x^*-s}}.$$

The integral of the last factor tends to $s-x^*-\gamma$ at large $s$, with $\gamma$ Euler's constant: substituting $w=e^{x^*-s}$ turns it into $\int e^{-w}dw/w$. Hence $h=e^{x^*-x}\tau$, with $\tau=s-x^*-\gamma$. Once capture has stopped, $f$ decays at the rate $e^{x^*-x}$, so

$$f=\exp(-\tau e^{x^*-x}).$$

This depends on $x$ and $\tau$ through $x-\ln\tau$. As $s$ advances, the boundary between empty and full traps advances by $d\ln\tau/ds=1/\tau$. For flat $D$ the apparent density is therefore

$$D_{app}=\frac{D\,kT}{\eta-E^*-\gamma kT},\qquad \eta-E^*\gg kT.\tag{6}$$

The limit is approached slowly: (6) is low by about 6% at $5kT$ beyond $E^*$, 2% at $10kT$ and 0.5% at $20kT$. If the speed varies, $\tau$ is replaced by the present value of $e|\dot\psi|/kT$ times the time elapsed since $\eta$ passed $E^*+\gamma kT$, and $D$ is taken at the emptying boundary. At 1.5 eV this form predicts $5.93\times10^9$ cm⁻² eV⁻¹; the extraction gives $5.92\times10^9$. The true density there is about $2\times10^{11}$. A low reading beyond $E^*$ is thus no evidence of few traps.

## Errors in the constant and in the oxide capacitance

**Zero placed at $\psi=0$.** All potentials become 25.85 mV too high. The calculated $C_s$ is then too large, and each point is assigned too shallow a depth. At an indicated depth of 0.30 eV the density falls from $7.57$ to $5.64\times10^{11}$ cm⁻² eV⁻¹, a loss of 26%. At 0.40 eV the loss is 18%.

**Quasi-static curve extrapolated.** The emission tail (6) adds a small capacitance $c$ to $C_s$. To first order it lowers $1/C^2$ by $2c/C_s^3$. Since $c\propto1/(\eta-E^*-\gamma kT)$ and $C_s^{-3}\propto|\psi|^{3/2}$ approximately, this first-order deficit would change by only about 14% across the fit range at constant sweep speed and constant $D$, or 16% with the exact $C_s$. In the actual sweep the first-order term changes by about 15%, and the full deficit, which includes higher orders in $c/C_s$, by about 18%: expressed as a potential, it runs from about 99 to 117 mV. It mainly displaces the line and hardly alters its slope. The fitted doping is $1.012\times10^{16}$ cm⁻³, an error of 1.2%, yet the potential is wrong by 82 mV. A plausible doping does not certify the constant.

**Wrong oxide capacitance.** At fixed $C_{QS}$, differentiating (4) gives

$$\frac{\partial C_{tot}}{\partial C_{ox}}=-\left(\frac{C_{tot}}{C_{ox}}\right)^2.$$

At the point worked by hand this factor is $-(211.3/69.06)^2=-9.4$. Repeating the whole extraction with $C_{ox}$ 1% too large lowers $D$ by 11% at 0.25 eV and by 3% at 0.40 eV. Close to the band edge, the accuracy of $C_{ox}$ can thus limit the result before the sweep speed does.

## The model beside a real capacitor

The parameters are rough values for an n-type 4H-SiC/SiO₂ capacitor; the trap profile is chosen, not measured. Real interfaces carry random fixed charge, so $\psi$ varies laterally. Take independent patches with a Gaussian spread of fixed charge that gives $\psi$ an rms variation of $V_T$ at 0.30 eV. Averaging their capacitance curves and repeating the extraction lowers $D$ by about 3% at 0.30 eV and 0.5% at 0.40 eV. The average of $C_s$ alone would suggest a rise of about 2% at 0.30 eV. The net result also includes the averaging of $D$, the oxide's weighting of different patches and a shift of about 4 mV in the fitted potential constant. Traps inside the oxide, which can exchange electrons by tunnelling, are also left out and not sized.

Other neglected effects are small in the reported range. For equal numbers of donors at 0.06 and 0.12 eV, 94% of the donors are ionised in the bulk. The error in the calculated $C_s$ then changes $D$ at 0.25 eV by only $-0.03\%$. The depth scale matters more: the bulk Fermi level lies $-kT\ln0.943=1.5$ meV deeper than step 5 assumes, which lowers the $D$ read at 0.25 eV by about 1%. Boltzmann statistics err by about $2\times10^{-5}$ in electron density at that depth. At the start of the sweep the error is 4%, and a triangular-well estimate puts the lowest electron level 65 meV above the band edge for a mass of 0.33 electron masses, or 61 meV for 0.40. This is too high, because the field weakens away from the interface: in the curved classical potential the levels lie at about 50 and 47 meV. Equation (2) is therefore poor in strong accumulation, but it is not used there: the potential comes from measured charge, and its constant from depletion.

The oxide field stays below 0.8 MV/cm, where the estimated tunnel current is negligible. In deep depletion the semiconductor field reaches 0.11 MV/cm, far below a rough breakdown field of a few MV/cm. For an assumed carrier lifetime of 1 µs, thermal hole generation is negligible too, which supports deep depletion in the dark. Light or a leaky surface would supply holes and invalidate (3).

Heating extends the range. At 450 K, with the same potential speed and $\nu\propto T^2$, the limit moves from 0.67 to 1.05 eV, while the thermal average becomes 1.5 times wider. The remaining values are in the numerical output.

## Table of computed values

```
temperature: 300 K
thermal voltage kT/e: 25.85 mV
oxide thickness: 50 nm
oxide capacitance: 69.06 nF/cm2
relative permittivity of semiconductor: 9.7 (no unit)
input doping: 1e+16 cm^-3
conduction-band density of states: 1.7e+19 cm^-3
bulk E_C-E_F: 0.1923 eV
flat-band semiconductor capacitance: 230.7 nF/cm2
trap attempt rate: 3.4e+11 1/s
trap profile: edge 1e+13, floor 2e+11 /(cm2 eV), decay 0.1 eV
sweep: 4.0 to -4.0 V, step 5 mV, rate 0.1 V/s; HF 1 MHz
Poisson intercept of 1/C^2, e*psi/kT: -1.00001 (no unit)
fit range of psi: -1.476 to -3.054 V (gate below -2 V)
extracted doping: 1e+16 cm^-3
largest error of psi: 1.08e-06 uV
thermal averaging factor: 1.119 (no unit)
depth eV | D input | thermal mean | C-psi_s | high-low, 1/(cm2 eV)
0.25 | 1.021e+12 | 1.119e+12 | 1.118e+12 | 1.497e+10
0.30 | 6.979e+11 | 7.571e+11 | 7.570e+11 | 2.231e+11
0.40 | 3.832e+11 | 4.050e+11 | 4.050e+11 | 3.904e+11
0.50 | 2.674e+11 | 2.754e+11 | 2.754e+11 | 2.751e+11
0.60 | 2.248e+11 | 2.277e+11 | 2.237e+11 | 2.237e+11
at 0.30 eV: gate voltage: 0.4069 V
at 0.30 eV: surface potential: -0.1077 V
at 0.30 eV: C_QS: 52.05 nF/cm2
at 0.30 eV: C_tot: 211.3 nF/cm2
at 0.30 eV: C_s theory: 90.04 nF/cm2
zero put at psi=0: D(0.30), D(0.40) = 5.639e+11, 3.337e+11 /(cm2 eV)
psi shift if C_QS is extrapolated: 81.53 mV
doping if C_QS is extrapolated: 1.012e+16 cm^-3
Cox 1% too large: D(0.25), D(0.40) = 9.976e+11, 3.943e+11 /(cm2 eV)
doping if permittivity is 3% larger: 9.709e+15 cm^-3
psi sweep speed at depth limit: 0.05136 V/s
depth limit E*: 0.6687 eV
depth where half of D is seen: 0.7174 eV
same, sweep ten times slower: 0.7758 eV
kT ln 10: 0.05953 eV
apparent D at 1.5 eV, extracted: 5.918e+09 1/(cm2 eV)
apparent D at 1.5 eV, tail formula: 5.933e+09 1/(cm2 eV)
depth limit at 450 K, same psi speed: 1.05 eV
free-electron fraction, donors 0.06/0.12 eV: 0.9428 (no unit)
D error at 0.25 eV from ionisation: -3.12e+08 1/(cm2 eV)
degeneracy loss at 0.25 eV: 2.2e-05 (fraction)
surface E_C-E_F at sweep start: 0.05436 eV
degeneracy loss at sweep start: 0.041 (fraction)
well level at sweep start, mass 0.33 / 0.40: 65.4 / 61.4 meV
largest oxide field: 0.772 MV/cm
log10 tunnel/displacement current: -96.4 (no unit)
semiconductor field at sweep end: 0.106 MV/cm
holes generated in sweep, lifetime 1 us: 2e-05 cm^-2
```
